**Apparent activation energy of parallel first-order channels**

For one reactant lost through channels with rate constants k_i = A_i exp(−E_i/RT), the local Arrhenius slope of the total constant k = Σk_i is E_app = Σw_iE_i, where w_i = k_i/k is the share of channel i, A_i its prefactor and E_i its activation energy. The program solves the kinetic equations with a matrix exponential, reads k from the decay, differentiates it numerically, and asserts that the slope equals the average of the E_i weighted by the simulated product yields, for two- and three-channel models. It also asserts the formulas for the apparent prefactor, the drift of E_app with temperature, the two-point energy and power-law prefactors, and that the tangent does not lie above the true curve on a grid from 300 to 900 K. Its high-temperature assertion finds E_app near the highest E_i because that channel has by far the largest prefactor in the model; the general limit is the prefactor-weighted mean. In the output, the simulated slope and the weighted average at 560 K agree at 143.015 kJ/mol. Extrapolating the tangent from 560 K puts the limit for 1% loss in 24 h at 383.2 K, whereas the full two-channel model gives 349.7 K.

## Program and output

```python
"""
Result under test: for parallel first-order loss channels of one reactant,
k_i = A_i exp(-E_i/(R T)), the local apparent activation energy
    E_app = -R d ln(k)/d(1/T),  k = sum of k_i,
equals sum(w_i E_i) with weights w_i = k_i/k.
Symbols: A_i prefactor (1/s), E_i energy (kJ/mol), T temperature (K),
x = 1/(R T) (mol/kJ), w_i fraction of the loss through channel i.
The reference side comes from solving the kinetic equations with a matrix
exponential, reading k off the decay, and differentiating numerically.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

R = constants.R / 1000.0  # kJ/(mol K)


def channel_rates(A, E, T):
    return A * np.exp(-E / (R * T))


def weights(A, E, T):
    k = channel_rates(A, E, T)
    return k / k.sum()


def weighted_energy(A, E, T):
    return float(weights(A, E, T) @ E)


def energy_variance(A, E, T):
    w = weights(A, E, T)
    return float(w @ (E - w @ E) ** 2)


def simulate(A, E, T, time):
    """Amounts of reactant and of each product, starting from one unit."""
    k = channel_rates(A, E, T)
    M = np.zeros((len(k) + 1, len(k) + 1))
    for i, ki in enumerate(k, start=1):
        M[0, 0] -= ki
        M[i, 0] += ki
    return expm(M * time)[:, 0]


def decay_constant(A, E, T, time):
    return -np.log(simulate(A, E, T, time)[0]) / time


def product_constant(A, E, T, time, i):
    """Relaxation constant read from one product at two times."""
    p1 = simulate(A, E, T, time)[i + 1]
    p2 = simulate(A, E, T, 2 * time)[i + 1]
    return -np.log(p2 / p1 - 1) / time


def arrhenius_slope(rate_of_T, T, h=1e-5):
    """-d ln k/dx by central difference in x = 1/(R T)."""
    x = 1 / (R * T)
    hi, lo = rate_of_T(1 / (R * (x + h))), rate_of_T(1 / (R * (x - h)))
    return -(np.log(hi) - np.log(lo)) / (2 * h)


A2, E2 = np.array([1e8, 1e14]), np.array([100.0, 160.0])
A3, E3 = np.array([1e8, 1e11, 1e14]), np.array([100.0, 130.0, 160.0])

# Tests on simulated kinetics and on high-precision derivatives
worst_slope = 0.0
for A, E in ((A2, E2), (A3, E3)):
    for T in (400.0, 500.0, 560.0, 650.0):
        time = 1 / channel_rates(A, E, T).sum()
        slope = arrhenius_slope(lambda s: decay_constant(A, E, s, time), T)
        products = simulate(A, E, T, time)[1:]
        yields = products / products.sum()
        worst_slope = max(worst_slope, abs(slope - yields @ E))
        assert abs(slope - yields @ E) < 1e-5
        assert np.allclose(yields, weights(A, E, T), rtol=1e-9)
        assert E.min() < slope < E.max()
        # each product relaxes with the total constant
        for i in range(len(E)):
            s_i = arrhenius_slope(
                lambda s: product_constant(A, E, s, time, i), T)
            assert abs(s_i - slope) < 1e-5
            # initial formation rate of a product shows its own energy
            early = 1e-7 * time
            s_0 = arrhenius_slope(
                lambda s: simulate(A, E, s, early)[i + 1] / early, T)
            assert abs(s_0 - E[i]) < 1e-4
        # tangent intercept against the averaged-prefactor formula
        w = weights(A, E, T)
        intercept = np.log(decay_constant(A, E, T, time)) + slope / (R * T)
        assert abs(intercept - (w @ np.log(A) - w @ np.log(w))) < 1e-5
        # curvature of ln k against the variance of the energies
        with mp.workdps(40):
            log_k = lambda x: mp.log(sum(
                mp.mpf(float(a)) * mp.exp(-mp.mpf(float(e)) * x)
                for a, e in zip(A, E)))
            curvature = float(mp.diff(log_k, mp.mpf(1 / (R * T)), 2))
        var = energy_variance(A, E, T)
        assert abs(curvature - var) < 1e-6 * var
        dT = 0.01
        drift_fd = (weighted_energy(A, E, T + dT)
                    - weighted_energy(A, E, T - dT)) / (2 * dT)
        assert abs(drift_fd - var / (R * T**2)) < 1e-5 * drift_fd

# Low- and high-temperature limits
assert abs(weighted_energy(A3, E3, 200.0) - E3.min()) < 1e-3
assert abs(weighted_energy(A3, E3, 1e6) - E3.max()) < 0.1

# Power-law prefactors: local energies E_i + n_i R T replace E_i
n3, T_n = np.array([1.0, 2.0, 0.5]), 520.0
k_power = lambda s: A3 * s**n3 * np.exp(-E3 / (R * s))
slope_n = arrhenius_slope(lambda s: k_power(s).sum(), T_n)
w_n = k_power(T_n) / k_power(T_n).sum()
assert abs(slope_n - w_n @ (E3 + n3 * R * T_n)) < 1e-5
assert abs(slope_n - w_n @ E3) > 1.0

# Worked example: two channels
T_ref, T_lo, T_hi = 560.0, 540.0, 580.0
t_ref = 10.0
k_ref = decay_constant(A2, E2, T_ref, t_ref)
E_ref = arrhenius_slope(lambda s: decay_constant(A2, E2, s, t_ref), T_ref)
x_ref = 1 / (R * T_ref)
A_app = k_ref * np.exp(E_ref * x_ref)
var_ref = energy_variance(A2, E2, T_ref)

x_lo, x_hi = 1 / (R * T_lo), 1 / (R * T_hi)
k_lo = decay_constant(A2, E2, T_lo, t_ref)
k_hi = decay_constant(A2, E2, T_hi, t_ref)
E_two = np.log(k_hi / k_lo) / (x_lo - x_hi)
E_mean = quad(lambda x: weighted_energy(A2, E2, 1 / (R * x)),
              x_hi, x_lo)[0] / (x_lo - x_hi)
assert abs(E_two - E_mean) < 1e-7

# Tangent never lies above the true curve
for T in np.linspace(300, 900, 61):
    tangent = np.log(k_ref) - E_ref * (1 / (R * T) - x_ref)
    assert np.log(channel_rates(A2, E2, T).sum()) >= tangent - 1e-8

T_cross = brentq(lambda T: np.log(channel_rates(A2, E2, T)[0]
                                 / channel_rates(A2, E2, T)[1]), 300, 900)
assert abs(T_cross - (E2[1] - E2[0]) / (R * np.log(A2[1] / A2[0]))) < 1e-6

hold, allowed = 24 * 3600.0, 0.01
loss = lambda T: simulate(A2, E2, T, hold)[1:].sum()
T_safe = brentq(lambda T: loss(T) - allowed, 300, 450)
k_limit = -np.log(1 - allowed) / hold
assert abs(channel_rates(A2, E2, T_safe).sum() / k_limit - 1) < 1e-6
T_extrap = 1 / (R * (x_ref + np.log(k_ref / k_limit) / E_ref))
k_tangent = k_ref * np.exp(-E_ref * (1 / (R * T_safe) - x_ref))
assert T_extrap > T_safe and loss(T_extrap) > allowed

print(f"gas constant R = {R:.7f} kJ/(mol K)")
for i in range(2):
    print(f"channel {i+1}: A = {A2[i]:.1e} 1/s, E = {E2[i]:.1f} kJ/mol")
print("T (K), k1 (1/s), k2 (1/s), k (1/s), w1, w2, E_app (kJ/mol)")
for T in (350.0, 400.0, 450.0, 500.0, 560.0, 600.0):
    k, w = channel_rates(A2, E2, T), weights(A2, E2, T)
    print(f"{T:.0f}  {k[0]:.4e}  {k[1]:.4e}  {k.sum():.4e}  "
          f"{w[0]:.5f}  {w[1]:.5f}  {weighted_energy(A2, E2, T):.3f}")
print(f"temperature of equal channel rates = {T_cross:.2f} K")
print(f"E_app at that temperature = "
      f"{weighted_energy(A2, E2, T_cross):.3f} kJ/mol")
print(f"reference temperature = {T_ref:.0f} K")
print(f"slope from simulated decay = {E_ref:.5f} kJ/mol")
print(f"rate-weighted average = {weighted_energy(A2, E2, T_ref):.5f} kJ/mol")
print(f"apparent prefactor = {A_app:.4e} 1/s")
print(f"energy variance = {var_ref:.2f} (kJ/mol)^2")
print(f"drift dE_app/dT = {var_ref / (R * T_ref**2):.4f} kJ/(mol K)")
print(f"k at {T_lo:.0f} K = {k_lo:.5e} 1/s")
print(f"k at {T_hi:.0f} K = {k_hi:.5e} 1/s")
print(f"two-point energy = {E_two:.3f} kJ/mol")
print(f"mean of E_app over 1/T = {E_mean:.3f} kJ/mol")
print(f"hold time = {hold:.0f} s, allowed loss = {100*allowed:.1f} %")
print(f"largest allowed k = {k_limit:.4e} 1/s")
print(f"true temperature limit = {T_safe:.2f} K = {T_safe-273.15:.2f} C")
print(f"limit from tangent = {T_extrap:.2f} K = {T_extrap-273.15:.2f} C")
print(f"overestimate of the limit = {T_extrap - T_safe:.2f} K")
print(f"true loss at the tangent limit = {100*loss(T_extrap):.2f} %")
print(f"tangent k at the true limit = {k_tangent:.4e} 1/s")
print(f"true k / tangent k there = {k_limit / k_tangent:.2f}")
print(f"largest slope deviation in tests = {worst_slope:.1e} kJ/mol")
print("tests ok")
```

Output:

```
gas constant R = 0.0083145 kJ/(mol K)
channel 1: A = 1.0e+08 1/s, E = 100.0 kJ/mol
channel 2: A = 1.0e+14 1/s, E = 160.0 kJ/mol
T (K), k1 (1/s), k2 (1/s), k (1/s), w1, w2, E_app (kJ/mol)
350  1.1915e-07  1.3237e-10  1.1929e-07  0.99889  0.00111  100.067
400  8.7417e-06  1.2781e-07  8.8695e-06  0.98559  0.01441  100.865
450  2.4690e-04  2.6795e-05  2.7370e-04  0.90210  0.09790  105.874
500  3.5750e-03  1.9286e-03  5.5036e-03  0.64958  0.35042  121.025
560  4.7051e-02  1.1915e-01  1.6620e-01  0.28309  0.71691  143.015
600  1.9697e-01  1.1777e+00  1.3747e+00  0.14328  0.85672  151.403
temperature of equal channel rates = 522.34 K
E_app at that temperature = 130.000 kJ/mol
reference temperature = 560 K
slope from simulated decay = 143.01462 kJ/mol
rate-weighted average = 143.01462 kJ/mol
apparent prefactor = 3.6327e+12 1/s
energy variance = 730.62 (kJ/mol)^2
drift dE_app/dT = 0.2802 kJ/(mol K)
k at 540 K = 5.46089e-02 1/s
k at 580 K = 4.88370e-01 1/s
two-point energy = 142.631 kJ/mol
mean of E_app over 1/T = 142.631 kJ/mol
hold time = 86400 s, allowed loss = 1.0 %
largest allowed k = 1.1632e-07 1/s
true temperature limit = 349.74 K = 76.59 C
limit from tangent = 383.19 K = 110.04 C
overestimate of the limit = 33.45 K
true loss at the tangent limit = 18.40 %
tangent k at the true limit = 1.5896e-09 1/s
true k / tangent k there = 73.18
largest slope deviation in tests = 3.2e-07 kJ/mol
tests ok
```
